# Tafel slope and the overpotential for tenfold and hundredfold current: a numerical check

```python
"""
Result under test: for a one-electron electrode step with constant transfer
coefficient alpha, far from equilibrium, the Tafel slope is
    b = k T ln(10) / (alpha e),
and a current rise by a factor r needs an overpotential increase b*log10(r).

Symbols: eta = size of the cathodic overpotential (V), i0 = exchange current
density, lam = reorganization energy (eV), kT = thermal energy (eV).
With one electron transferred, eta in V equals the energy shift in eV.
Example parameters are rough values for hydrogen evolution in strong acid.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
FARADAY = const.N_A * const.e


def thermal_energy(temperature):
    return const.k * temperature / const.e


def tafel_slope(temperature, alpha):
    return thermal_energy(temperature) * np.log(10) / alpha


def barrier(eta, lam):
    """Height of the numerically located crossing of two parabolas."""
    def gap(q):
        return lam * q**2 - (lam * (q - 1)**2 - eta)
    q_cross = brentq(gap, -2.0, 3.0, xtol=1e-15)
    return lam * q_cross**2


def crossing_current(eta, lam, temperature):
    """Net current / i0 from forward and backward crossing barriers."""
    kt = thermal_energy(temperature)
    rest = barrier(0.0, lam)
    top = barrier(eta, lam)
    return np.exp(-(top - rest) / kt) - np.exp(-(top + eta - rest) / kt)


def net_current(eta, temperature, alpha):
    """Net current / i0 for constant alpha."""
    x = eta / thermal_energy(temperature)
    return np.exp(alpha * x) - np.exp(-(1 - alpha) * x)


def solve_eta(current_law, ratio):
    return brentq(lambda eta: current_law(eta) - ratio, 0.0, 1.0, xtol=1e-14)


def numerical_slope(current_law, eta, step=1e-3):
    change = np.log10(current_law(eta + step) / current_law(eta - step))
    return 2 * step / change


T = const.zero_Celsius + 25.0
T_warm = const.zero_Celsius + 50.0
alpha = 0.5
kT = thermal_energy(T)
b = tafel_slope(T, alpha)

# The symmetric crossing gives alpha = 1/2 at equilibrium, less at eta > 0.
lam = 2.0
h = 1e-4


def local_alpha(eta):
    return -(barrier(eta + h, lam) - barrier(eta - h, lam)) / (2 * h)


assert abs(local_alpha(0.0) - 0.5) < 1e-8
for eta in (0.1, 0.3, 0.5):
    assert abs(local_alpha(eta) - (0.5 - eta / (2 * lam))) < 1e-8
    assert abs(barrier(eta, lam) + eta - barrier(-eta, lam)) < 1e-11
    assert abs(barrier(eta, lam) - (lam - eta)**2 / (4 * lam)) < 1e-11

# A very large lam makes alpha constant; finite lam and the back current
# leave relative slope errors below 5e-4 at eta = 0.3 V.
for temp in (T, T_warm):
    slope = numerical_slope(lambda x: crossing_current(x, 2000.0, temp), 0.3)
    assert abs(slope / tafel_slope(temp, 0.5) - 1) < 5e-4
for a in (0.4, 0.5, 0.6):
    slope = numerical_slope(lambda x: net_current(x, T, a), 0.3)
    assert abs(slope / tafel_slope(T, a) - 1) < 5e-4

# Working currents in mA/cm2, with overpotentials from the full law.
i0 = 1e-3
currents = np.array([0.1, 1.0, 10.0])
ratios = currents / i0


def full_law(eta):
    return net_current(eta, T, alpha)


etas = np.array([solve_eta(full_law, r) for r in ratios])
rise10, rise100 = etas[1] - etas[0], etas[2] - etas[0]
# The back current shifts the first point by about 5e-6 V.
assert abs(rise10 - b) < 1e-5
assert abs(rise100 - 2 * b) < 1e-5
assert np.allclose(etas, 2 * kT * np.arcsinh(ratios / 2), atol=1e-11)

# Starting points close to equilibrium behave differently.
low1, low10 = solve_eta(full_law, 0.01), solve_eta(full_law, 0.1)
assert abs(low10 / low1 - 10) < 0.01
assert abs(low1 / (0.01 * kT) - 1) < 1e-4
reach10, reach100 = solve_eta(full_law, 10.0), solve_eta(full_law, 100.0)
forward_at_b = np.exp(alpha * b / kT)
back_share = 1 - full_law(b) / forward_at_b
assert abs(back_share - 0.01) < 1e-10

# Curved barrier: numerical inversion against the closed form.
curved = np.array([
    solve_eta(lambda x: crossing_current(x, lam, T), r) for r in ratios])
closed = lam - np.sqrt(lam**2 - 4 * lam * kT * np.log(ratios))
assert np.allclose(curved, closed, rtol=0, atol=1e-5)
curved10, curved100 = curved[1] - curved[0], curved[2] - curved[0]

# Reactant depletion: diffusion through a layer feeds the surface reaction.
diffusivity = 9e-5       # cm2/s
concentration = 1e-3     # mol/cm3
layer = 1e-2             # cm
i_limit = 1e3 * FARADAY * diffusivity * concentration / layer
depletion = -kT / alpha * np.log(1 - currents / i_limit)
for current, extra in zip(currents, depletion):
    eta_total = kT / alpha * np.log(current / i0) + extra
    rate = i0 * np.exp(alpha * eta_total / kT)

    def flux_balance(surface):
        supply = (1e3 * FARADAY * diffusivity
                  * (concentration - surface) / layer)
        return supply - rate * surface / concentration

    surface = brentq(flux_balance, 0.0, concentration, xtol=1e-18)
    assert abs(rate * surface / concentration / current - 1) < 1e-8
depletion100 = depletion[2] - depletion[0]

# Voltage lost in the solution between electrode and reference point.
gap_cm = 0.1
conductivity = 0.3       # S/cm
ohmic100 = 1e-3 * (currents[2] - currents[0]) * gap_cm / conductivity

print(f"Temperature: {T:.2f} K")
print(f"Thermal energy kT: {kT:.6f} eV")
print(f"Transfer coefficient: {alpha:.1f}")
print(f"Tafel slope b: {b:.5f} V/decade")
print(f"Tafel slope b, atomic units: {b/HARTREE_EV:.6f} hartree/e")
print(f"Tafel-line increase for tenfold current: {b:.5f} V")
print(f"Tafel-line increase for hundredfold current: {2*b:.5f} V")
print(f"Hundredfold increase, atomic units: {2*b/HARTREE_EV:.6f} hartree/e")
print(f"Exchange current density i0: {i0:.3f} mA/cm2")
for current, eta in zip(currents, etas):
    print(f"Full law, eta at {current:.1f} mA/cm2: {eta:.5f} V")
print(f"Full law, increase for tenfold current: {rise10:.5f} V")
print(f"Full law, increase for hundredfold current: {rise100:.5f} V")
print(f"Back current share at eta = b: {100*back_share:.3f} percent")
print(f"Eta to reach 10 i0 from rest: {reach10:.5f} V")
print(f"Eta to reach 100 i0 from rest: {reach100:.5f} V")
print(f"Near equilibrium, eta at 0.01 i0: {low1:.6f} V")
print(f"Near equilibrium, eta at 0.1 i0: {low10:.6f} V")
print(f"Near equilibrium, tenfold increase: {low10-low1:.6f} V")
print(f"Illustrative reorganization energy: {lam:.1f} eV")
print(f"Curved barrier, height at eta = 0: {barrier(0.0, lam):.3f} eV")
for current, eta in zip(currents, curved):
    print(f"Curved barrier, eta at {current:.1f} mA/cm2: {eta:.4f} V")
    print(f"  local alpha there: {local_alpha(eta):.3f}")
print(f"Curved barrier, tenfold increase: {curved10:.4f} V")
print(f"Curved barrier, hundredfold increase: {curved100:.4f} V")
print(f"Curvature effect on tenfold increase: {curved10-rise10:.4f} V")
print(f"Curvature effect on hundredfold: {curved100-rise100:.4f} V")
print(f"Proton diffusivity, rough: {diffusivity:.1e} cm2/s")
print(f"Acid concentration: {concentration*1e3:.1f} mol/L")
print(f"Diffusion layer: {layer*1e4:.0f} micrometre")
print(f"Limiting current density: {i_limit:.0f} mA/cm2")
print(f"Depletion effect on hundredfold increase: {depletion100:.5f} V")
print(f"Resistive gap: {gap_cm*10:.1f} mm")
print(f"Solution conductivity, rough: {conductivity:.1f} S/cm")
print(f"Resistive effect on hundredfold increase: {ohmic100:.5f} V")
print(f"Warm bath temperature: {T_warm:.2f} K")
print(f"Slope in warm bath: {tafel_slope(T_warm, alpha):.5f} V/decade")
print(f"Slope for alpha = 0.4 at 298.15 K: {tafel_slope(T, 0.4):.5f} V/decade")
print(f"Slope for alpha = 0.6 at 298.15 K: {tafel_slope(T, 0.6):.5f} V/decade")
print("PASS")
```

It prints:

```
Temperature: 298.15 K
Thermal energy kT: 0.025693 eV
Transfer coefficient: 0.5
Tafel slope b: 0.11832 V/decade
Tafel slope b, atomic units: 0.004348 hartree/e
Tafel-line increase for tenfold current: 0.11832 V
Tafel-line increase for hundredfold current: 0.23664 V
Hundredfold increase, atomic units: 0.008696 hartree/e
Exchange current density i0: 0.001 mA/cm2
Full law, eta at 0.1 mA/cm2: 0.23664 V
Full law, eta at 1.0 mA/cm2: 0.35496 V
Full law, eta at 10.0 mA/cm2: 0.47327 V
Full law, increase for tenfold current: 0.11831 V
Full law, increase for hundredfold current: 0.23663 V
Back current share at eta = b: 1.000 percent
Eta to reach 10 i0 from rest: 0.11883 V
Eta to reach 100 i0 from rest: 0.23664 V
Near equilibrium, eta at 0.01 i0: 0.000257 V
Near equilibrium, eta at 0.1 i0: 0.002568 V
Near equilibrium, tenfold increase: 0.002311 V
Illustrative reorganization energy: 2.0 eV
Curved barrier, height at eta = 0: 0.500 eV
Curved barrier, eta at 0.1 mA/cm2: 0.2526 V
  local alpha there: 0.437
Curved barrier, eta at 1.0 mA/cm2: 0.3937 V
  local alpha there: 0.402
Curved barrier, eta at 10.0 mA/cm2: 0.5485 V
  local alpha there: 0.363
Curved barrier, tenfold increase: 0.1411 V
Curved barrier, hundredfold increase: 0.2959 V
Curvature effect on tenfold increase: 0.0228 V
Curvature effect on hundredfold: 0.0593 V
Proton diffusivity, rough: 9.0e-05 cm2/s
Acid concentration: 1.0 mol/L
Diffusion layer: 100 micrometre
Limiting current density: 868 mA/cm2
Depletion effect on hundredfold increase: 0.00059 V
Resistive gap: 1.0 mm
Solution conductivity, rough: 0.3 S/cm
Resistive effect on hundredfold increase: 0.00330 V
Warm bath temperature: 323.15 K
Slope in warm bath: 0.12824 V/decade
Slope for alpha = 0.4 at 298.15 K: 0.14790 V/decade
Slope for alpha = 0.6 at 298.15 K: 0.09860 V/decade
PASS
```
